# Electron Counting for the Arsenic Trimer on GaAs(111)B

## Problem

A GaAs(111)B surface ends in a layer of As atoms. Each of them is bonded to three Ga atoms below and has one broken bond pointing out of the surface. A 2x2 surface cell contains four such atoms.

Three further As atoms are now added per cell. They form a triangle, the trimer. Each is bonded to the other two and, downwards, to one surface As atom. The fourth surface As atom is left uncovered and is called the rest atom.

1. How many valence electrons per cell are not already used in Ga-As bonds?
2. How many As-As bonds and how many lone pairs does the structure contain, and do the electrons of part 1 fill them?
3. Where do the electrons that complete the rest atom come from?
4. For a rough GaAs lattice constant $a=0.565$ nm, find the trimer density. What field would appear if the count were wrong by one electron per cell?

The surface is neutral and undoped, and every bond and every lone pair holds two electrons. An As atom has five valence electrons and a Ga atom has three.

## Hints

**Hint 1.** In bulk GaAs the four bonds of an atom are equivalent by symmetry. Divide its valence electrons equally among them.

**Hint 2.** An As atom has four valence orbitals, one $s$ and three $p$. Ask what remains when three of them, or suitable mixtures, have been used in bonds.

**Hint 3.** Count each As-As bond once, although it is seen from both of its ends.

**Hint 4.** For part 3, follow the electrons bond by bond. Compare what the two partners bring to a trimer-surface bond with what the bond can hold.

## Solution

### 1. The electrons available

In the bulk, As shares five electrons among four equivalent bonds and Ga shares three. Their contributions to one bond are

$$
n_{\rm As}=\frac54,\qquad n_{\rm Ga}=\frac34,\qquad n_{\rm As}+n_{\rm Ga}=2 .
$$

Each Ga-As bond is therefore full. These fractions are a bookkeeping device: they say how many electrons each neutral atom brings to a bond, not where the charge sits afterwards. The real bond charge lies closer to As.

A surface As atom keeps three of its four bulk bonds. It spends $3\times 5/4=15/4$ electrons on them, which leaves

$$
5-\frac{15}{4}=\frac54
$$

electrons in its broken bond. The three trimer atoms have no Ga neighbours, so all their valence electrons are still available. The supply per 2x2 cell is

$$
N_{\rm supply}=3\times5+4\times\frac54=15+5=20 .
$$

The same number follows from a whole slab. Take four Ga-As double layers with the trimer on top. Close the broken Ga bonds of the lower face with fictitious hydrogen atoms carrying $5/4$ electron each, because each of those Ga bonds brings $3/4$ and needs $5/4$ more. The total is

$$
4\times4\times(5+3)+4\times\frac54+15=128+5+15=148 .
$$

There are 12 Ga-As bonds inside each double layer, 4 across each of the three gaps between double layers, and 4 Ga-H bonds:

$$
4\times12+3\times4+4=64 .
$$

They hold 128 electrons, and $148-128=20$ remain. This route uses the share rule only at the lower face. In the interior, whole atoms are counted against whole bonds.

### 2. The places to be filled

The triangle has three sides, hence three As-As bonds. Each corner also has one bond down to the surface, which gives three more:

$$
N_{\rm bond}=3+3=6 .
$$

Now count the lone pairs.

- A trimer atom has three bonds. They use three of its four valence orbitals, and the fourth holds a lone pair. This gives three lone pairs.
- A covered surface As atom has three Ga neighbours and one trimer neighbour. All four orbitals are used, so it has no lone pair.
- The rest atom has three Ga neighbours only. Its broken-bond orbital holds one lone pair.

Hence $N_{\rm lone}=3+0+1=4$, and the demand is

$$
N_{\rm demand}=2N_{\rm bond}+2N_{\rm lone}=12+8=20 .
$$

Supply and demand are equal. The 20 electrons fill six As-As bonds and four lone pairs, with none missing and none left over.

Counting orbitals shows what stays empty. The trimer brings $3\times4=12$ orbitals and the surface atoms bring four broken-bond orbitals, 16 in all. Six bonds use 12 of them and produce six bonding and six antibonding combinations. The other four are the lone-pair orbitals. The 20 electrons occupy six bonding and four lone-pair levels, and the six antibonding levels remain empty.

This makes the surface insulating only if the lone-pair levels lie below every empty level, including the Ga-derived conduction states. Counting cannot decide that, because it contains no energies. A tight-binding model gives an indication, though not a proof for the real material. It has one $s$ and three $p$ orbitals per atom, nearest-neighbour hopping and rough generic parameters. For the slab above, at 16 wave vectors of the surface zone, it has exactly enough states below the gap for all 148 electrons. The gap left free of states is about 1.9 eV, compared with 2.1 eV for the bulk in the same model. The trimer may be centred above a second-layer Ga atom, as here, or above a hollow site. The balance is zero in both cases. For the trimer above Ga, in a slab of three double layers, it also stays zero when all hoppings except those to the fictitious hydrogen are changed by 5 % either way. The line of the numerical output that begins with "same, hoppings" gives the gaps for this test, so it refers to the trimer above Ga and not to the hollow site.

The model also shows whether the electrons sit where the bond picture puts them. Let $P$ be the density matrix, including both spins, in an orthogonal atomic basis. The bond order between atoms $A$ and $B$ is

$$
W_{AB}=\sum_{\mu\in A}\sum_{\nu\in B}|P_{\mu\nu}|^2 .
$$

For one electron pair shared equally by two orbitals, each amplitude is $1/\sqrt2$. Then $P_{\mu\nu}=2\times\frac12=1$ and $W_{AB}=1$. The computed means are 0.97 inside the trimer and 0.87 from trimer to surface, so both kinds of link are close to single bonds.

For a single atom, let $n_k$ be the eigenvalues of its own block of $P$. Its population is $q=\sum_k n_k$, and its valence, the sum of its bond orders, is $V=\sum_k n_k(2-n_k)$. A singly occupied orbital adds 1 to $V$, while a full lone pair adds 0. Three bonds and one lone pair thus give $q=5$, $V=3$ and $q-V=2$. For a trimer atom the model gives $q=4.89$ and $V=2.94$, so $q-V$ is close to 2. This difference alone does not prove a lone pair. Polar bonds and a nearly full $s$ orbital raise it too: in the same model the four-bonded covered atoms give 1.93, interior As atoms 2.15, and the rest atom 3.15. The eigenvalues themselves are more telling. For a trimer atom they are 2.00, 1.16, 0.91 and 0.83, that is one full orbital, about 95 % $s$-like, and three near single occupation. For an interior As atom they are 1.79 and three times 1.21.

### 3. How the rest atom is completed

Before any transfer the rest atom has $5/4$ electron in its broken bond. A lone pair needs 2, so $3/4$ is missing.

A trimer atom has five electrons. It keeps two as a lone pair and gives one to each of its two bonds inside the triangle. One is left for the bond to the surface. The covered surface atom brings $5/4$ to that same bond, so the two partners together bring

$$
1+\frac54=\frac94=2+\frac14 .
$$

Each trimer-surface bond has a surplus of $1/4$ electron. Three such bonds release $3\times1/4=3/4$, exactly what the rest atom lacks. The rest atom is therefore part of the electron balance and not an idle leftover of the cell.

The model shows this difference in the occupation of the outward-pointing $sp^3$ hybrid. It is 1.84 electrons on the rest atom and 1.20 on average on the covered atoms. The first is close to a lone pair; the second is one atom's part of a shared pair. Neither has to equal the formal number, because real orbitals mix with their neighbours. For the same reason, the $3/4$ electron is a step in the count and not a measure of the charge that actually moves.

Without the trimer, all four surface atoms would need a lone pair. The demand would be 8 electrons against a supply of $4\times5/4=5$. The bare 2x2 surface lacks three electrons, and the model gives the same deficit. Its lone-pair bands are then partly empty. They hold five electrons per cell, an odd number, so in band theory such a surface is metallic as long as the two spins are equivalent and the cell stays 2x2. The trimer brings 15 electrons. Its three lone pairs and six bonds need 18, but it also removes the need for three surface lone pairs, which is 6 electrons. The net gain is $15-18+6=3$.

A closed count does not prove that this structure has the lowest energy. Other arrangements can also satisfy the count. For example, removing one surface As atom per bare 2x2 cell leaves three broken As bonds and three broken Ga bonds. They hold $3\times5/4+3\times3/4=6$ electrons, which fill three As lone pairs and leave the Ga orbitals empty. Choosing among them requires total energies, and for a surface that gains or loses As it also requires the chemical potential of As.

### 4. Density and field

Neighbouring As atoms in the surface layer are $a/\sqrt2$ apart. The 2x2 cell is a rhombus with sides $2a/\sqrt2=\sqrt2\,a$ and an angle of $60^\circ$:

$$
A=(\sqrt2\,a)^2\sin60^\circ=2a^2\,\frac{\sqrt3}{2}=\sqrt3\,a^2
=\sqrt3\,(0.565\ {\rm nm})^2=0.553\ {\rm nm^2}.
$$

With one trimer per cell the density is $1/A=1.81\times10^{14}\ {\rm cm^{-2}}$. The added As amounts to $3/4=0.75$ of a monolayer.

Suppose that one electron per cell were unbalanced and that the compensating charge lay deeper in the semiconductor. Gauss's law gives the field between the two charges. With a rough relative permittivity of 13,

$$
F_1=\frac{e}{\varepsilon A}
=\frac{(1.602\times10^{-19}\ {\rm C})(1.809\times10^{18}\ {\rm m^{-2}})}
{13\times8.854\times10^{-12}\ {\rm F/m}}
\approx2.5\times10^{9}\ {\rm V/m}=25\ {\rm MV/cm}.
$$

A rough breakdown field of GaAs is 0.4 MV/cm, some sixty times smaller. An extended layer with this imbalance could not be compensated by charge far below the surface. The atoms would have to rearrange, or the surface bands would remain partly filled.

## Variation 1: a different trimer density

**Question.** Let there be one trimer per $N$ surface As atoms, with $N\ge3$ and no surface atom shared between trimers. For which $N$ does the count close?

**Solution.** The supply is $15+5N/4$. The six As-As bonds need 12 electrons, the three trimer lone pairs need 6, and the $N-3$ rest atoms need $2(N-3)$. The balance is

$$
\Delta=15+\frac{5N}{4}-\left[12+6+2(N-3)\right]
=15+\frac{5N}{4}-12-2N
=3-\frac{3N}{4}.
$$

It vanishes for $N=4$ alone. For $N=3$ there are no rest atoms to take up the surplus, and $\Delta=+0.75$ electron per trimer must enter higher states. For $N=6$ there are three rest atoms and $\Delta=-1.5$. Diagonalizing slabs with these two densities gives the same values.

The result does not require a regular 2x2 pattern. For $T$ separate trimers on $M$ surface atoms, the total balance is $3T-3M/4$, which vanishes when $T=M/4$. The count fixes the average density; the ordering must come from energies that the count does not contain. If trimers touch, share surface atoms or lose a bond, the demand has to be counted again.

## Variation 2: a doped layer with missing trimers

**Question.** An n-type GaAs layer has $N_D=10^{17}\ {\rm cm^{-3}}$ donors, and its bands bend upwards by $\phi_s=0.7$ V at the surface at 300 K. How much charge per cell does the surface take from the layer? What fraction of missing trimers could accept it?

**Solution.** Let $\phi(x)$ be the upward bending in volts, and let $V_T=k_BT/e\approx0.026$ V. With nondegenerate electrons and ionized donors, the charge density is $\rho=eN_D(1-e^{-\phi/V_T})$. The electrostatic potential is $-\phi$, so Poisson's equation reads $\phi''=\rho/\varepsilon$. Multiply by $\phi'$ and integrate from the field-free interior to the surface:

$$
\frac{F^2}{2}=\frac1\varepsilon\int_0^{\phi_s}\rho\,d\phi
=\frac{eN_D}{\varepsilon}\left[\phi_s-V_T\left(1-e^{-\phi_s/V_T}\right)\right]
\approx\frac{eN_D}{\varepsilon}(\phi_s-V_T).
$$

The exponential is negligible because $\phi_s\gg V_T$. Numerically,

$$
F=\sqrt{\frac{2(1.602\times10^{-19})(10^{23})(0.674)}{13\times8.854\times10^{-12}}}\ {\rm V/m}
\approx1.37\times10^7\ {\rm V/m}=0.137\ {\rm MV/cm}.
$$

This is below the rough breakdown field. The charge taken from the layer is $\varepsilon F/e=9.8\times10^{11}$ electrons per cm$^2$. Dividing by $1.81\times10^{14}$ cells per cm$^2$ gives 0.0054 electron per cell.

A cell with a missing trimer lacks three electrons. If its empty lone-pair states accept all three, the required fraction is $0.0054/3=0.0018$, or 0.18 %. If 1 % were missing, full occupation would need 0.03 electron per cell, about 5.5 times the charge found above. Since the charge grows as $\sqrt{\phi_s-V_T}$ at fixed doping, the bending would have to grow about thirtyfold, far beyond the band gap. Those states would then stay partly empty.

## The count and a real surface

The trimer is the usual model of the As-rich 2x2 surface of GaAs(111)B. The lattice constant, permittivity and doping used here are typical rough values. The tight-binding gap of 2.1 eV is not: the room-temperature gap of GaAs is roughly 1.4 eV, so the model serves to count states and not to predict their energies. It also omits spin-orbit coupling. A rough splitting of 0.34 eV raises the upper $p$ levels by a third of that, 0.11 eV, which does not close the model gap.

Real surfaces break the assumption of perfect order. A missing-trimer fraction of 0.18 % changes the average balance by only 0.0054 electron per cell, yet this equals the whole depletion charge of the doped layer. The count can thus be nearly perfect while defects still control the band bending.

Heat matters too. At a growth temperature of 850 K, take a rough gap of 1.1 eV, a Fermi level at mid-gap and all eight lone-pair electrons at the valence edge. The number excited is about $8\,e^{-E_g/2k_BT}=0.004$ per cell. This is an estimate and not a bound. The factor 8 is generous: in the model the highest filled state lies mainly on the rest atom and hardly at all on the trimer, whose lone pairs are almost pure $s$. The number grows if the Fermi level moves towards the valence band. It leaves the count intact but says nothing about As atoms leaving the surface, which changes the structure being counted. The remaining figures are in the numerical output below.

## Numbers as computed

```
ELECTRON COUNT, 2x2 cell with As trimer
slab valence electrons: 148
Ga-As and Ga-H bonds in slab: 64
electrons outside these bonds: 20
As-As bonds: 6, lone pairs: 4
capacity from spectrum outside these bonds: 20
balance, trimer over Ga: 0.00 electrons
balance, trimer over hollow: 0.00 electrons
balance, bare 2x2 surface: -3.00 electrons
balance, one trimer per 3 surface As: 0.75 electrons
balance, one trimer per 4 surface As: 0.00 electrons
balance, one trimer per 6 surface As: -1.50 electrons
TIGHT-BINDING MODEL (rough parameters)
bulk gap of the model: 2.08 eV
state-free gap with trimer, over Ga: 1.88 eV
state-free gap with trimer, over hollow: 1.77 eV
same, hoppings -5 %: 1.63 eV, +5 %: 2.14 eV
mean bond order inside trimer: 0.97
mean bond order trimer to surface: 0.87
trimer atom: population 4.89, valence 2.94
upward hybrid, rest atom: 1.84 electrons
upward hybrid, covered atoms: 1.20 electrons
GaAs EXAMPLE (rough inputs)
lattice constant: 0.565 nm
As-As bond length: 0.250 nm
2x2 cell area: 0.5529 nm^2
trimer density: 1.809e+14 cm^-2
added As coverage: 0.75 monolayer
density of the counted electrons: 3.617e+15 cm^-2
NEGLECTED EFFECTS
donor density: 1.0e+17 cm^-3, bending: 0.70 eV
relative permittivity: 13.0, temperature: 300 K
depletion sheet density: 9.84e+11 cm^-2
depletion charge per 2x2 cell: 0.0054 electrons
surface field: 0.137 MV/cm
rough breakdown field: 0.40 MV/cm
missing-trimer fraction with equal charge: 0.18 %
field of one electron per cell: 25.2 MV/cm
growth temperature: 850 K, gap there: 1.10 eV
thermally excited, flat-level estimate: 0.0044 per cell
spin-orbit splitting: 0.34 eV, upward edge shift: 0.11 eV
```
